# Why a moving observer sees Planck spectra in blackbody radiation: test program

```python
"""
Result under test: an observer moving at speed beta*c through blackbody
radiation of temperature T sees, in the look direction at angle theta' to the
velocity, an exact Planck spectrum of temperature
    T' = T / (gamma * (1 - beta*cos(theta'))),  gamma = 1/sqrt(1 - beta^2),
because the photon occupation number f per mode is Lorentz invariant.
Primed quantities belong to the observer. A photon seen in look direction n'
travels along -n'. Kinematic tests use c = hbar = k_B = 1 and T = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import zeta


def gamma_of(beta):
    return 1.0 / np.sqrt(1.0 - beta**2)


def boost(time_part, z_part, beta):
    """Components seen by an observer moving at +beta along z."""
    g = gamma_of(beta)
    return g * (time_part - beta * z_part), g * (z_part - beta * time_part)


def planck(energy, thermal_energy):
    return 1.0 / np.expm1(energy / thermal_energy)


def seen_temperature(look_cos, beta, temperature=1.0):
    return temperature / (gamma_of(beta) * (1.0 - beta * look_cos))


def gauss(low, high, order):
    nodes, weights = np.polynomial.legendre.leggauss(order)
    half = 0.5 * (high - low)
    return low + half * (nodes + 1.0), half * weights


# --- Intensity E^3 f/(4 pi^3 c^2) in atomic units gives Stefan-Boltzmann ---
pc = const.physical_constants
hartree = pc["Hartree energy"][0]
bohr = pc["Bohr radius"][0]
time_unit = pc["atomic unit of time"][0]
c_atomic = pc["inverse fine-structure constant"][0]
kt_atomic = const.k * 300.0 / hartree
integral = quad(lambda x: x**3 / np.expm1(x), 1e-12, 60.0)[0]
flux_atomic = np.pi * kt_atomic**4 * integral / (4 * np.pi**3 * c_atomic**2)
flux_si = flux_atomic * hartree / (bohr**2 * time_unit)
flux_reference = const.sigma * 300.0**4
assert abs(flux_si / flux_reference - 1) < 1e-6

# --- Phase-space volume: six-dimensional Jacobian by finite differences ---
beta = 0.5
gam = gamma_of(beta)


def phase_map(q, mass):
    """(position at t=0, momentum) -> (position at t'=0, momentum')."""
    position, momentum = q[:3], q[3:]
    energy = np.sqrt(momentum @ momentum + mass**2)
    velocity = momentum / energy
    t_cut = beta * position[2] / (1.0 - beta * velocity[2])
    event = position + velocity * t_cut
    t_seen, z_seen = boost(t_cut, event[2], beta)
    assert abs(t_seen) < 1e-12
    pz_seen = boost(energy, momentum[2], beta)[1]
    return np.array([event[0], event[1], z_seen,
                     momentum[0], momentum[1], pz_seen])


point = np.array([0.3, -0.7, 0.9, 0.8, -0.4, 1.1])
jacobian_results = {}
for mass in (0.0, 1.0):
    step = 1e-5
    columns = []
    for i in range(6):
        shift = np.zeros(6)
        shift[i] = step
        columns.append((phase_map(point + shift, mass)
                        - phase_map(point - shift, mass)) / (2 * step))
    jac = np.array(columns).T
    energy = np.sqrt(point[3:] @ point[3:] + mass**2)
    energy_seen = boost(energy, point[5], beta)[0]
    space_factor = np.linalg.det(jac[:3, :3])
    momentum_factor = np.linalg.det(jac[3:, 3:])
    total_factor = np.linalg.det(jac)
    assert abs(space_factor - energy / energy_seen) < 1e-7
    assert abs(momentum_factor - energy_seen / energy) < 1e-7
    assert abs(total_factor - 1.0) < 1e-7
    jacobian_results[mass] = (space_factor, momentum_factor, total_factor)

# --- Doppler factor and aberration from boosted four-momenta ---
for rest_cos in np.linspace(-1, 1, 21):
    e_seen, pz_seen = boost(1.0, -rest_cos, beta)
    look_cos = -pz_seen / e_seen
    assert abs(look_cos - (rest_cos + beta) / (1 + beta * rest_cos)) < 1e-12
    assert abs(1 / e_seen - gam * (1 - beta * look_cos)) < 1e-12
e_side, pz_side = boost(1.0, 0.0, beta)
aberrated_angle = np.degrees(np.arccos(-pz_side / e_side))

# --- E/E' looking straight ahead: constant only for massless particles ---
p_seen = np.array([0.5, 1.0, 2.0, 4.0])
ratios = {}
for mass in (0.0, 1.0):
    e_seen = np.sqrt(p_seen**2 + mass**2)
    ratios[mass] = boost(e_seen, -p_seen, -beta)[0] / e_seen
assert np.ptp(ratios[0.0]) < 1e-12
assert np.ptp(ratios[1.0]) > 0.1

# --- Count photons of a rest-frame Planck gas on the surface t' = 0 ---
rng = np.random.default_rng(12345)
n_photons = 2_000_000
# x^2/(e^x-1) = sum_k x^2 e^(-kx): pick k with weight 1/k^3, then a gamma law
energy = rng.gamma(3.0, 1.0, n_photons) / rng.zipf(3.0, n_photons)
travel_cos = rng.uniform(-1, 1, n_photons)
half_length = gam * (1 + beta)   # long enough to fill |z'| < 1 completely
z_start = rng.uniform(-half_length, half_length, n_photons)
t_cut = beta * z_start / (1 - beta * travel_cos)
z_seen = boost(t_cut, z_start + travel_cos * t_cut, beta)[1]
inside = np.abs(z_seen) < 1.0
e_seen, pz_seen = boost(energy[inside], energy[inside] * travel_cos[inside],
                        beta)
cos_edges = np.linspace(-1, 1, 9)
energy_edges = np.array([0, 0.5, 1, 1.5, 2, 3, 4, 5, 6.0])
counts = np.histogram2d(-pz_seen / e_seen, e_seen,
                        bins=[cos_edges, energy_edges])[0]
rest_density = 2 * zeta(3) / np.pi**2
area = n_photons / (2 * half_length * rest_density)


def expected_counts(temperature_rule, amplitude_rule):
    table = np.zeros_like(counts)
    for i in range(len(cos_edges) - 1):
        mu, w_mu = gauss(cos_edges[i], cos_edges[i + 1], 12)
        temp = temperature_rule(mu)[:, None]
        amp = amplitude_rule(mu)[:, None]
        for j in range(len(energy_edges) - 1):
            en, w_en = gauss(energy_edges[j], energy_edges[j + 1], 12)
            density = en**2 * amp * planck(en[None, :], temp) / (2 * np.pi**2)
            table[i, j] = 2 * area * (w_mu @ density @ w_en)
    return table


def chi_square(table):
    return np.sum((counts - table)**2 / table)


def direction_rule(mu):
    return seen_temperature(mu, beta)


mu_all, w_all = gauss(-1, 1, 60)
energy_gain = 0.5 * np.sum(w_all * direction_rule(mu_all)**4)
sphere_temperature = energy_gain**0.25
chi_planck = chi_square(expected_counts(direction_rule, np.ones_like))
chi_common = chi_square(expected_counts(
    lambda mu: np.full_like(mu, sphere_temperature), np.ones_like))
chi_intensity = chi_square(expected_counts(
    direction_rule, lambda mu: direction_rule(mu)**-3))
n_bins = counts.size
assert abs(chi_planck - n_bins) < 4 * np.sqrt(2 * n_bins)
assert chi_common > 100 * n_bins and chi_intensity > 100 * n_bins
density_gain = (inside.sum() / 2) / (n_photons / (2 * half_length))
assert abs(density_gain / gam - 1) < 0.0025   # over four standard errors

# --- Energy density: directional sum against boosted stress tensor ---
matrix = np.eye(4)
matrix[0, 0] = matrix[3, 3] = gam
matrix[0, 3] = matrix[3, 0] = -gam * beta
stress = np.diag([1, 1 / 3, 1 / 3, 1 / 3])
tensor_gain = (matrix @ stress @ matrix.T)[0, 0]
assert abs(energy_gain - tensor_gain) < 1e-10
assert abs(energy_gain - gam**2 * (1 + beta**2 / 3)) < 1e-10

# --- Microwave background example; inputs are rough typical values ---
t_sky = 2.7              # K
speed = 370e3            # m/s
channel = 6e-4           # eV
orbital_speed = 30e3     # m/s
intrinsic_fraction = 1e-5
beam_radius_deg = 3.5
mirror_temperature = 40.0   # K
mirror_emissivity = 1e-3
k_ev = const.k / const.e
b = speed / const.c
t_front, t_side, t_back = (seen_temperature(m, b, t_sky) for m in (1, 0, -1))
f_front, f_side, f_back = (planck(channel, k_ev * t)
                           for t in (t_front, t_side, t_back))
rest_front = boost(channel, -channel, -b)[0]
rest_back = boost(channel, channel, -b)[0]
assert abs(planck(rest_front, k_ev * t_sky) / f_front - 1) < 1e-12
assert abs(planck(rest_back, k_ev * t_sky) / f_back - 1) < 1e-12
dipole = 0.5 * (t_front - t_back)
second_order = b**2 * t_sky
series = 1 + b * mu_all + b**2 * (mu_all**2 - 0.5)
remainder = np.abs(seen_temperature(mu_all, b) - series)
assert remainder.max() < 0.51 * b**3


def equivalent_temperature(occupation):
    return channel / (k_ev * np.log1p(1 / occupation))


def mixture(temperatures, weights):
    """Mean T, rms spread, and excess of equivalent T over mean T."""
    weights = weights / weights.sum()
    mean = np.sum(weights * temperatures)
    rms = np.sqrt(np.sum(weights * (temperatures - mean)**2))
    f_mean = np.sum(weights * planck(channel, k_ev * temperatures))
    excess = equivalent_temperature(f_mean) - mean
    x = channel / (k_ev * mean)
    formula = mean * 0.5 * (rms / mean)**2 * (x / np.tanh(x / 2) - 2)
    assert abs(excess / formula - 1) < 1e-3
    return mean, rms, excess


sky_mean, sky_rms, sky_excess = mixture(seen_temperature(mu_all, b, t_sky),
                                        w_all)
assert abs(sky_rms / sky_mean / (b / np.sqrt(3)) - 1) < 1e-4
cap_cos, w_cap = gauss(np.cos(np.radians(beam_radius_deg)), 1.0, 20)
phi = 2 * np.pi * np.arange(32) / 32
cap_look = np.sqrt(1 - cap_cos**2)[:, None] * np.cos(phi)[None, :]
cap_weight = np.repeat(w_cap[:, None], 32, axis=1)
_, beam_rms, beam_excess = mixture(
    seen_temperature(cap_look, b, t_sky).ravel(), cap_weight.ravel())

f_mirror = planck(channel, k_ev * mirror_temperature)
warm_front, warm_side, warm_back = (
    equivalent_temperature((1 - mirror_emissivity) * f
                           + mirror_emissivity * f_mirror)
    for f in (f_front, f_side, f_back))
warm_dipole = 0.5 * (warm_front - warm_back)

print(f"Flux at 300 K from f: {flux_si:.3f} W/m2")
print(f"Flux at 300 K, sigma T^4: {flux_reference:.3f} W/m2")
print(f"FAST OBSERVER beta: {beta:.2f}, gamma: {gam:.5f}")
for angle in (0, 60, 90, 120, 180):
    value = seen_temperature(np.cos(np.radians(angle)), beta)
    print(f"T'/T at theta' = {angle} deg: {value:.5f}")
print(f"Source at 90 deg in rest frame seen at: {aberrated_angle:.3f} deg")
for mass, label in ((0.0, "photon"), (1.0, "massive")):
    s, m, t = jacobian_results[mass]
    print(f"Volume factors {label}: space {s:.6f}, momentum {m:.6f}")
    print(f"  product (6D Jacobian) {label}: {t:.8f}")
print("Forward look, p' = 0.5, 1, 2, 4 (mass 1 or 0, c = 1):")
print("  E/E' photon: ", np.array2string(ratios[0.0], precision=4))
print("  E/E' massive:", np.array2string(ratios[1.0], precision=4))
print(f"Photons sampled: {n_photons}, found in |z'|<1: {inside.sum()}")
print(f"Bins: {n_bins}, chi2 Planck with T'(theta'): {chi_planck:.1f}")
print(f"chi2 one common temperature: {chi_common:.3e}")
print(f"chi2 invariant intensity rule: {chi_intensity:.3e}")
print(f"Photon density ratio, counted: {density_gain:.4f}")
print(f"Energy density ratio: {energy_gain:.5f}")
print(f"Black sphere temperature / T: {sphere_temperature:.5f}")
print(f"MICROWAVE SKY (rough inputs) T: {t_sky:.1f} K")
print(f"Speed: {speed/1e3:.0f} km/s, beta: {b:.5e}")
print(f"k_B T: {k_ev*t_sky:.5e} eV")
print(f"Channel energy: {channel:.1e} eV")
print(f"Channel frequency: {channel*const.e/const.h/1e9:.2f} GHz")
print(f"E/(k_B T): {channel/(k_ev*t_sky):.4f}")
print(f"T' forward: {t_front:.7f} K")
print(f"T' sideways: {t_side:.7f} K")
print(f"T' backward: {t_back:.7f} K")
print(f"f forward: {f_front:.7f}")
print(f"f sideways: {f_side:.7f}")
print(f"f backward: {f_back:.7f}")
print(f"Rest-frame energy of forward photon: {rest_front:.7e} eV")
print(f"Dipole amplitude: {dipole*1e3:.4f} mK")
print(f"Second-order scale beta^2 T: {second_order*1e6:.3f} uK")
print(f"Full-sky mixture: rms spread {sky_rms*1e3:.4f} mK")
print(f"Full-sky mixture: non-Planck excess {sky_excess*1e6:.4f} uK")
print(f"Orbital speed {orbital_speed/1e3:.0f} km/s shifts dipole by up to: "
      f"{orbital_speed/const.c*t_sky*1e3:.3f} mK")
print(f"Intrinsic anisotropy (rough {intrinsic_fraction:.0e}): "
      f"{intrinsic_fraction*t_sky*1e6:.0f} uK")
print(f"Beam radius {beam_radius_deg} deg at 90 deg: rms spread "
      f"{beam_rms*1e6:.1f} uK")
print(f"Beam non-Planck excess: {beam_excess*1e9:.3f} nK")
print(f"Mirror {mirror_temperature:.0f} K, emissivity "
      f"{mirror_emissivity:.0e}: f of mirror {f_mirror:.4f}")
print(f"Mirror offset of sideways T: {(warm_side-t_side)*1e3:.2f} mK")
print(f"Dipole read with mirror emission: {warm_dipole*1e3:.4f} mK")
print("tests ok")
```

Output:

```
Flux at 300 K from f: 459.300 W/m2
Flux at 300 K, sigma T^4: 459.300 W/m2
FAST OBSERVER beta: 0.50, gamma: 1.15470
T'/T at theta' = 0 deg: 1.73205
T'/T at theta' = 60 deg: 1.15470
T'/T at theta' = 90 deg: 0.86603
T'/T at theta' = 120 deg: 0.69282
T'/T at theta' = 180 deg: 0.57735
Source at 90 deg in rest frame seen at: 60.000 deg
Volume factors photon: space 1.414936, momentum 0.706746
  product (6D Jacobian) photon: 1.00000000
Volume factors massive: space 1.268000, momentum 0.788643
  product (6D Jacobian) massive: 1.00000000
Forward look, p' = 0.5, 1, 2, 4 (mass 1 or 0, c = 1):
  E/E' photon:  [0.5774 0.5774 0.5774 0.5774]
  E/E' massive: [0.8965 0.7465 0.6383 0.5946]
Photons sampled: 2000000, found in |z'|<1: 1332456
Bins: 64, chi2 Planck with T'(theta'): 70.1
chi2 one common temperature: 8.993e+05
chi2 invariant intensity rule: 1.218e+06
Photon density ratio, counted: 1.1539
Energy density ratio: 1.44444
Black sphere temperature / T: 1.09629
MICROWAVE SKY (rough inputs) T: 2.7 K
Speed: 370 km/s, beta: 1.23419e-03
k_B T: 2.32668e-04 eV
Channel energy: 6.0e-04 eV
Channel frequency: 145.08 GHz
E/(k_B T): 2.5788
T' forward: 2.7033344 K
T' sideways: 2.6999979 K
T' backward: 2.6966697 K
f forward: 0.0823777
f sideways: 0.0820944
f backward: 0.0818122
Rest-frame energy of forward photon: 5.9925994e-04 eV
Dipole amplitude: 3.3323 mK
Second-order scale beta^2 T: 4.113 uK
Full-sky mixture: rms spread 1.9239 mK
Full-sky mixture: non-Planck excess 0.6869 uK
Orbital speed 30 km/s shifts dipole by up to: 0.270 mK
Intrinsic anisotropy (rough 1e-05): 27 uK
Beam radius 3.5 deg at 90 deg: rms spread 101.7 uK
Beam non-Planck excess: 1.921 nK
Mirror 40 K, emissivity 1e-03: f of mirror 5.2594
Mirror offset of sideways T: 60.35 mK
Dipole read with mirror emission: 3.2575 mK
tests ok
```
